# Surface-Diffusion Smoothing of a Corrugated Metal Film: The Fourth-Power Law, part 1

(Sections cited here and not found follow in the second part.)

## From surface energy to the decay rate

A process calculation often starts from one known smoothing time and has to predict another. Suppose that a ripple of wavelength 200 nm on a metal film falls to $1/e$ of its initial amplitude in two minutes at the anneal temperature, and that the film also carries a ripple of wavelength 400 nm. The time entered for the longer ripple must be multiplied by 4, by 8 or by 16, according to whether the decay rate varies as the second, third or fourth power of the wavevector. The choice decides whether a half-hour anneal is long enough. It depends on how atoms travel from crest to trough. When they travel along the surface, the power is four and the factor is 16.

### The surface and its chemical potential

Let a solid of one element fill the region $z<h(x,t)$. The height does not depend on the other in-plane coordinate $y$, and $h$ is a single-valued function of $x$, so there are no overhangs. Subscripts $x$ and $t$ on $h$ denote partial derivatives. The surface energy per area, $\gamma$, is taken first to be independent of orientation. The solid is unstressed and thick compared with the wavelength, so the substrate plays no part.

A strip of surface above $dx$ has length $\sqrt{1+h_x^2}\,dx$. Per unit length in $y$, the surface free energy is therefore

$$F[h]=\gamma\int\sqrt{1+h_x^2}\;dx. \tag{1}$$

Add a thin layer of height $\delta h(x)$. To first order in $\delta h$, the chain rule gives

$$\delta F=\gamma\int\frac{h_x}{\sqrt{1+h_x^2}}\,\frac{\partial(\delta h)}{\partial x}\,dx
=-\gamma\int\frac{\partial}{\partial x}\!\left[\frac{h_x}{\sqrt{1+h_x^2}}\right]\delta h\,dx. \tag{2}$$

The second form follows by integration by parts. The end terms cancel for a periodic surface, and they vanish if the layer is added in a limited region. The derivative in the bracket is

$$\frac{\partial}{\partial x}\frac{h_x}{\sqrt{1+h_x^2}}
=\frac{h_{xx}}{(1+h_x^2)^{1/2}}-\frac{h_x^2h_{xx}}{(1+h_x^2)^{3/2}}
=\frac{h_{xx}}{(1+h_x^2)^{3/2}}, \tag{3}$$

because putting the two terms over the common denominator leaves $h_{xx}(1+h_x^2-h_x^2)$ in the numerator. Define the curvature with the opposite sign,

$$\kappa=-\frac{h_{xx}}{(1+h_x^2)^{3/2}}, \tag{4}$$

so that $\kappa$ is positive on a crest, where $h_{xx}<0$. Then $\delta F=\int\gamma\kappa\,\delta h\,dx$.

If $\Omega$ is the volume per atom, the added layer contains $\delta h/\Omega$ atoms per projected area. The chemical potential $\mu$, measured from that of a flat surface, is the free energy per added atom, $\delta F=\int\mu\,(\delta h/\Omega)\,dx$. Comparing the two expressions for arbitrary $\delta h$ gives

$$\mu=\Omega\gamma\kappa. \tag{5}$$

An atom added to a crest enlarges the surface and costs energy. An atom added to a trough reduces the surface and releases energy. Equation (5) treats the surface as a continuum, so the ripple must be long compared with the atomic spacing.

### The flux along the surface

The atoms that move are adatoms, which have left their lattice sites and wander over the surface. Let their density on a flat surface in equilibrium be $c_0$, and let their diffusivity be $D_a$. Three assumptions are made about them.

First, they are dilute and do not interact. Second, they exchange with the solid beneath them fast enough to be in local equilibrium with it, so their chemical potential equals the local $\mu$. For a dilute population this means

$$c=c_0\,e^{\mu/k_BT}. \tag{6}$$

Third, they redistribute themselves much faster than the shape changes, so the atoms stored in the adatom population can be neglected in the mass balance. For a ripple of wavevector $k$ and decay rate $\omega$, the storage term $\partial c/\partial t$ is of order $\omega\,\delta c$, while the diffusion term is of order $D_ak^2\,\delta c$, where $\delta c$ is the variation of $c$ along the ripple. The condition is therefore $\omega\ll D_ak^2$.

Let $s$ be the arc length along the surface in the direction of increasing $x$. The flux $J$ is the number of atoms that cross a line parallel to $y$, per unit length of the line and per unit time. Fick's law with equation (6) gives

$$J=-D_a\frac{\partial c}{\partial s}
=-\frac{D_ac_0}{k_BT}\,e^{\mu/k_BT}\,\frac{\partial\mu}{\partial s}
\simeq-\frac{D_s\nu}{k_BT}\,\frac{\partial\mu}{\partial s}. \tag{7}$$

The last step uses $|\mu|\ll k_BT$ to replace the exponential by 1. It also introduces the density $\nu$ of atomic sites on the surface and the mass-transfer diffusivity

$$D_s=\frac{D_ac_0}{\nu}. \tag{8}$$

The product $D_s\nu=D_ac_0$ is what governs the transport. A diffusivity taken from the hopping of single adatoms is $D_a$, and it must be multiplied by the equilibrium coverage $c_0/\nu$ before it is used as $D_s$. Correspondingly, the activation energy of $D_s$ contains the energy to create an adatom as well as its hopping barrier. Because $c_0<\nu$, $D_s$ is smaller than $D_a$.

### Conservation of atoms

Consider the column of solid between $x$ and $x+dx$. Per unit length in $y$, the number of atoms in it changes at the rate $h_t\,dx/\Omega$. No atoms arrive from the vapour or through the bulk, so this rate equals the inflow at $x$ minus the outflow at $x+dx$:

$$\frac{h_t\,dx}{\Omega}=J(x)-J(x+dx)
\quad\Longrightarrow\quad
h_t=-\Omega\,\frac{\partial J}{\partial x}. \tag{9}$$

The derivative here is with respect to $x$, not $s$, because the column is defined by its projected width. The derivative in Fick's law is along the surface, and the two are related by $\partial/\partial s=(1+h_x^2)^{-1/2}\,\partial/\partial x$. Inserting (5) into (7) and the result into (9) gives

$$h_t=B\,\frac{\partial}{\partial x}\!\left[\frac{1}{\sqrt{1+h_x^2}}\,\frac{\partial\kappa}{\partial x}\right],
\qquad
B=\frac{D_s\nu\gamma\Omega^2}{k_BT}. \tag{10}$$

One factor $\Omega$ in $B$ converts surface energy into energy per atom, and the other converts a number of atoms into a volume. The unit of $B$ is length to the fourth power per time. The two minus signs, from Fick's law and from the mass balance, have cancelled in (10). The remaining sign is in the definition of $\kappa$.

### Small slope

Let $|h_x|\ll1$ everywhere. The factors $(1+h_x^2)^{-1/2}$ and $(1+h_x^2)^{-3/2}$ differ from 1 by terms of order $h_x^2$. To first order in the height, therefore, $\kappa=-h_{xx}$ and equation (10) becomes

$$h_t=-B\,h_{xxxx}. \tag{11}$$

Insert $h=a(t)\cos kx$, with $k=2\pi/\lambda$ and wavelength $\lambda$. Two derivatives of the cosine give $-k^2$ and four give $k^4$, so

$$\frac{da}{dt}\cos kx=-Bk^4a\cos kx. \tag{12}$$

The same cosine stands on both sides, so the ripple keeps its shape while its amplitude decays:

$$a(t)=a(0)\,e^{-\omega t},\qquad \omega=Bk^4. \tag{13}$$

The intermediate quantities show where the four powers come from. The curvature is $\kappa=ak^2\cos kx$, which supplies two powers. The flux,

$$J=\frac{D_s\nu\,\Omega\gamma}{k_BT}\,a k^3\sin kx, \tag{14}$$

contains a third power from the gradient of the potential. It is positive just to the right of the crest at $x=0$ and negative just to the left, so atoms leave the crest on both sides. The divergence of this flux supplies the fourth power. In terms of lengths, halving the wavelength at fixed amplitude quadruples the potential difference between crest and trough. It also halves the distance over which that difference acts, and it halves the width of the hill that must be removed. The rate rises by $4\times2\times2=16$.

The decay time $\tau=1/\omega$ therefore grows without limit as $k\to0$. A uniform change of height cannot relax at all, because the average of (9) over a period is zero and surface diffusion conserves the volume of the solid.

Equation (11) is linear, so a general gentle profile can be written as a sum of sinusoidal components, each of which decays at its own rate. After a time $t$, the component that has fallen to $1/e$ of its initial amplitude satisfies $Bk^4t=1$, or

$$\lambda_{1/e}(t)=2\pi(Bt)^{1/4}. \tag{15}$$

Shorter components have fallen further and longer ones less. Since this length grows as the fourth root of time, doubling it takes an anneal 16 times as long at the same temperature.

### The same rate from the energy

A balance of energy tests the numerical factors. For small slope $\sqrt{1+h_x^2}-1\simeq h_x^2/2$. With $h_x=-ak\sin kx$ and a mean square sine of $1/2$, the excess surface energy per projected area is

$$u=\frac{\gamma}{2}\,\langle h_x^2\rangle=\frac{\gamma a^2k^2}{4}, \tag{16}$$

where the angle brackets denote an average over one period. Atoms are added at the rate $h_t/\Omega$ per area, each at the cost $\mu$, so

$$\frac{du}{dt}=\Big\langle\mu\,\frac{h_t}{\Omega}\Big\rangle
=-\Big\langle\mu\frac{\partial J}{\partial x}\Big\rangle
=\Big\langle J\frac{\partial\mu}{\partial x}\Big\rangle
=-\frac{D_s\nu}{k_BT}\Big\langle\Big(\frac{\partial\mu}{\partial x}\Big)^{2}\Big\rangle. \tag{17}$$

The second equality is the mass balance (9), the third is integration by parts over a period, and the fourth is Fick's law (7) at small slope. The right-hand side cannot be positive, so the surface energy falls. With $\mu=\Omega\gamma ak^2\cos kx$, the mean square gradient is $\Omega^2\gamma^2a^2k^6/2$, and

$$\frac{du}{dt}=-\frac{D_s\nu\,\Omega^2\gamma^2a^2k^6}{2k_BT}
=-\frac{B\gamma a^2k^6}{2}=-2Bk^4u. \tag{18}$$

The energy is proportional to $a^2$, so it decays at twice the rate of the amplitude. The amplitude therefore decays at the rate $Bk^4$, in agreement with (13).

### A numerical test of the exponent

The exponent can also be tested without equations (10) to (13). Represent one length $2\pi$ of surface by 192 heights joined by straight segments. Obtain the potential by differentiating the total segment length with respect to each height, let atoms flow along the segments, and balance the columns. In units with $B=1$, ripples of initial amplitude 0.001 and wavevectors 1, 2 and 4, each followed for a time $1/k^4$, decay at the rates 0.9998, 15.989 and 255.27. The law predicts 1, 16 and 256. A straight-line fit of the logarithm of the rate against that of $k$ gives the exponent 3.998.

The small deficit comes from the grid. On points a distance $\Delta$ apart, a second difference multiplies $\cos kx$ by $-(2/\Delta)^2\sin^2(k\Delta/2)$ instead of $-k^2$. The linearized segment model applies it twice, so its rate is

$$\left[\frac{2}{\Delta}\sin\frac{k\Delta}{2}\right]^4\simeq k^4\left(1-\frac{k^2\Delta^2}{6}\right). \tag{19}$$

For $k=4$ and $\Delta=2\pi/192=0.0327$, the correction is 0.29 per cent of the rate, which accounts for the difference between 256 and 255.27.

## An interconnect film and the limits of the law

The height of the surface is $h(x,t)$, its surface energy is $\gamma$, and $\Omega$ is the volume per atom. The chemical potential is $\mu=\Omega\gamma\kappa$, where the curvature $\kappa$ is positive on a crest. The mass-transfer diffusivity is $D_s$ and the site density is $\nu$. At small slope $h_t=-Bh_{xxxx}$ with $B=D_s\nu\gamma\Omega^2/(k_BT)$, and a ripple $a\cos kx$ decays at the rate $\omega=Bk^4$, in the time $\tau=1/\omega$.

### A ripple during an anneal

Take a bare metal film 500 nm thick at 673 K, where $k_BT=0.0580$ eV. The ripple has $\lambda=200$ nm and $a=5$ nm. The parameters are round values: $\gamma=1.5\ \mathrm{J/m^2}$, $\Omega=0.012\ \mathrm{nm^3}$, $\nu=\Omega^{-2/3}=19.1\ \mathrm{nm^{-2}}$, and a diffusivity with prefactor $10^{-7}\ \mathrm{m^2/s}$ and activation energy 0.90 eV. Then

$$D_s=10^{-7}\,e^{-0.90/0.0580}\ \mathrm{m^2/s}=1.82\times10^{4}\ \mathrm{nm^2/s}. \tag{20}$$

Since $1\ \mathrm{J/m^2}=6.24\ \mathrm{eV/nm^2}$, the surface energy is $9.36\ \mathrm{eV/nm^2}$, and

$$B=\frac{(1.82\times10^4)(19.1)(9.36)(0.012)^2}{0.0580}
\simeq8.08\times10^{3}\ \mathrm{nm^4/s}. \tag{21}$$

With $k=0.0314\ \mathrm{nm^{-1}}$, the rate is $\omega=7.87\times10^{-3}\ \mathrm{s^{-1}}$ and $\tau=127$ s, about two minutes. At the same temperature, a 100 nm ripple takes 8 s and a 400 nm ripple takes 34 minutes. By (15), a 30-minute anneal reduces a ripple of wavelength 388 nm to $1/e$. If the other parameters are held fixed and the temperature is lowered to 373 K, the 200 nm ripple takes 215 days.

The assumptions about scale hold here. The product of $k$ and the atomic spacing $\Omega^{1/3}$ is 0.007, and the product of $k$ and the thickness is 15.7. The ratio $\omega/(D_sk^2)$ is $4\times10^{-4}$. Since $D_a>D_s$, the ratio $\omega/(D_ak^2)$ that matters for the adatoms is smaller still.

At small slope, surface diffusion makes a ripple decay at the rate $Bk^4$, which gives about two minutes for the 200 nm ripple in the example and 16 times as long for one of 400 nm. It remains to estimate the effects of finite slope, other transport paths, anisotropy, stress and grain boundaries, and to compare the model with a real film.
